**Cubic contrast coefficients of three mixing rules**

For inclusion fraction \(p\) and contrast \(\delta=(\varepsilon_i-\varepsilon_h)/\varepsilon_h\) relative to the host, the cubic coefficients are \(p(1-p)^2/9\) for Maxwell Garnett, \(p(1-p)(1+p)/9\) for symmetric Bruggeman and \(p(1-p)(5-p)/27\) for Looyenga. The program solves each defining equation numerically at complex contrasts, extracts the Taylor coefficients by Cauchy integrals, and asserts agreement with the formulas at four values of \(p\). Fourier calculations on voxel structures assert the common quadratic coefficient and the value \(1/24\) for a phase-symmetric cubic structure at half filling. For a simple cubic lattice of spheres at \(p=0.30\), the cubic coefficient on the finer grid is 0.0177, against 0.0163 for Maxwell Garnett; the asserted tolerance is 0.003. For a film with matrix permittivity 2.9 and 30% empty pores, the full rules give 2.227, 2.203 and 2.188 in the order above. The differences from Maxwell Garnett are 2.1 and 2.4 times their cubic estimates at this contrast, and about 1.1 times at \(\delta=-0.1\). The output also sizes the effects of connected and flattened pores, water, porosity fluctuations (for independently placed pores) and a shift of the matrix permittivity.

## Program and output

```python
# RESULT UNDER TEST
# A host (permittivity 1 in relative units) holds a volume fraction p of
# inclusions of permittivity 1 + d, where d is the contrast relative to the host.
# The effective permittivity is e = 1 + p d - p(1-p)/3 d^2 + c3 d^3 + ..., with
#   Maxwell Garnett      c3 = p (1-p)^2 / 9
#   symmetric Bruggeman  c3 = p (1-p)(1+p) / 9
#   Looyenga             c3 = p (1-p)(5-p) / 27
# Coefficients are extracted from numerical roots of the defining equations.
# Voxel structures give an independent check from the field equations.
# k denotes a relative permittivity in the worked example.
import numpy as np
import mpmath as mp
from scipy.fft import fftn, ifftn
from scipy.integrate import quad

mp.mp.dps = 25
THIRD = mp.mpf(1) / 3


# ---------- defining equations of the mixing rules ----------
def garnett_eq(e, p, d):
    inc = 1 + d
    return (e - 1) / (e + 2) - p * (inc - 1) / (inc + 2)


def inverted_eq(e, p, d):
    inc = 1 + d
    return (e - inc) / (e + 2 * inc) - (1 - p) * (1 - inc) / (1 + 2 * inc)


def bruggeman_eq(e, p, d):
    inc = 1 + d
    return p * (inc - e) / (inc + 2 * e) + (1 - p) * (1 - e) / (1 + 2 * e)


def power_mean_eq(a):
    return lambda e, p, d: mp.power(e, a) - (1 - p) - p * mp.power(1 + d, a)


looyenga_eq = power_mean_eq(THIRD)


def solve_rule(equation, p, d):
    return mp.findroot(lambda e: equation(e, p, d), 1 + p * d)


def taylor_coefficients(equation, p, points=32, radius=0.3):
    """Coefficients of d, d^2, d^3 by Cauchy integrals on a circle."""
    sums = [mp.mpc(0)] * 3
    for j in range(points):
        d = radius * mp.expjpi(mp.mpf(2 * j + 1) / points)
        e = solve_rule(equation, p, d)
        sums = [s + e / d ** (n + 1) for n, s in enumerate(sums)]
    return [float(mp.re(s)) / points for s in sums]


cubic_formula = {
    "Maxwell Garnett": lambda p: p * (1 - p) ** 2 / 9,
    "Bruggeman": lambda p: p * (1 - p) * (1 + p) / 9,
    "Looyenga": lambda p: p * (1 - p) * (5 - p) / 27,
    "inverted Garnett": lambda p: p * (1 - p) * (3 - p) / 9,
}
equations = {
    "Maxwell Garnett": garnett_eq,
    "Bruggeman": bruggeman_eq,
    "Looyenga": looyenga_eq,
    "inverted Garnett": inverted_eq,
}
extracted = {}
for name, equation in equations.items():
    for p in (0.1, 0.3, 0.5, 0.8):
        c1, c2, c3 = taylor_coefficients(equation, p)
        extracted[name, p] = c3
        assert abs(c1 - p) < 1e-11
        assert abs(c2 + p * (1 - p) / 3) < 1e-11
        assert abs(c3 - cubic_formula[name](p)) < 1e-11

# The second-order coefficient selects the exponent of a power mean.
for exponent in (0.5, THIRD, -1):
    c2 = taylor_coefficients(power_mean_eq(exponent), 0.3)[1]
    assert abs(c2 - (float(exponent) - 1) / 2 * 0.3 * 0.7) < 1e-11


# ---------- field equations on periodic voxel structures ----------
def grid(n):
    x = (np.arange(n) - (n - 1) / 2) / n
    return np.meshgrid(x, x, x, indexing="ij")


def pores_from_level(level, p):
    level = np.round(level, 9)      # keeps symmetry-related voxels together
    return (level >= np.quantile(level, 1 - p)).astype(float)


def sphere_pores(n, p):
    x, y, z = grid(n)
    return pores_from_level(-(x * x + y * y + z * z), p)


def network_level(n):
    return sum(np.cos(2 * np.pi * x) for x in grid(n))


def wave_vectors(n):
    q = np.fft.fftfreq(n) * n
    k = np.array(np.meshgrid(q, q, q, indexing="ij"))
    k2 = np.sum(k * k, axis=0)
    k2[0, 0, 0] = 1
    return k, k2


def project(field, k, k2):
    """Curl-free, zero-mean part of a vector field."""
    f = fftn(field, axes=(1, 2, 3))
    return ifftn(k * (np.sum(k * f, axis=0) / k2), axes=(1, 2, 3))


def structure_coefficients(chi):
    k, k2 = wave_vectors(chi.shape[0])
    source = np.zeros((3,) + chi.shape)
    source[0] = chi
    first = project(source, k, k2)
    c2 = -np.mean(chi * first[0]).real
    c3 = np.mean(chi * np.sum(np.abs(first) ** 2, axis=0))
    return c2, c3


def full_field_permittivity(chi, d, steps=30):
    k, k2 = wave_vectors(chi.shape[0])
    local = 1 + d * chi
    reference = 1 + d / 2
    field = np.zeros((3,) + chi.shape)
    field[0] = 1
    for _ in range(steps):
        field = -project((local - reference) * field, k, k2).real / reference
        field[0] += 1
    return np.mean(local * field[0])


sphere_c3 = {}
for n in (35, 105):
    chi = sphere_pores(n, 0.3)
    f = chi.mean()
    c2, c3 = structure_coefficients(chi)
    assert abs(c2 + f * (1 - f) / 3) < 1e-10
    sphere_c3[n] = (c3, cubic_formula["Maxwell Garnett"](f))
    assert c3 >= sphere_c3[n][1] - 1e-12
# Voxel surfaces roughen the field, an error that falls with the voxel size.
# Interactions between the spheres add a small real excess (about 0.001).
# The tolerance is far below the gap to the Bruggeman value (0.014).
assert abs(sphere_c3[105][0] - sphere_c3[105][1]) < 0.003
assert (sphere_c3[105][0] - sphere_c3[105][1]
        < sphere_c3[35][0] - sphere_c3[35][1])

# A cubic structure whose phases are interchanged by a half-cell shift.
symmetric = (network_level(32) > 0).astype(float)
assert np.array_equal(np.roll(symmetric, (16, 16, 16), (0, 1, 2)), 1 - symmetric)
sym_c2, sym_c3 = structure_coefficients(symmetric)
assert abs(sym_c2 + 1 / 12) < 1e-10
for name in ("Bruggeman", "Looyenga"):
    assert abs(sym_c3 - extracted[name, 0.5]) < 1e-10

# ---------- worked example: porous interlayer dielectric ----------
k_matrix, k_pore, porosity = 2.9, 1.0, 0.30     # rough typical values
pore_nm, gap_nm, bias_V = 2.0, 20.0, 1.0
contrast = (k_pore - k_matrix) / k_matrix


def garnett(p, d, depolarization=1 / 3):
    return 1 + p * d / (1 + (1 - p) * depolarization * d)


def film_k(p=porosity, km=k_matrix, kp=k_pore):
    return km * garnett(p, (kp - km) / km)


k_full = {name: k_matrix * float(solve_rule(eq, porosity, contrast))
          for name, eq in equations.items()}
k_cubic = {name: k_matrix * (1 + porosity * contrast
                             - porosity * (1 - porosity) / 3 * contrast ** 2
                             + c(porosity) * contrast ** 3)
           for name, c in cubic_formula.items()}
assert abs(film_k() - k_full["Maxwell Garnett"]) < 1e-10
for name in ("Bruggeman", "Looyenga"):
    assert k_full["inverted Garnett"] < k_full[name] < k_full["Maxwell Garnett"]


def split_ratio(name, d):
    """Actual difference from Maxwell Garnett over its cubic prediction."""
    actual = float(solve_rule(equations[name], porosity, d)
                   - solve_rule(garnett_eq, porosity, d))
    predicted = (cubic_formula[name](porosity)
                 - cubic_formula["Maxwell Garnett"](porosity)) * d ** 3
    return actual / predicted


for name in ("Bruggeman", "Looyenga"):
    assert abs(split_ratio(name, -0.001) - 1) < 0.01

# Pore arrangement and connection, at the porosity of each voxel structure.
spheres = sphere_pores(45, porosity)
network = pores_from_level(network_level(45), porosity)
assert network[:, 22, 22].all() and not spheres[:, 22, 22].all()
k_spheres = k_matrix * full_field_permittivity(spheres, contrast)
k_network = k_matrix * full_field_permittivity(network, contrast)
shift_spheres = k_spheres - film_k(spheres.mean())
shift_network = k_network - film_k(network.mean())
assert abs(shift_spheres) < 0.02                 # voxel error and sphere interactions
assert shift_network < shift_spheres
assert k_network > k_matrix * float(
    solve_rule(inverted_eq, network.mean(), contrast))

# Flattened aligned pores, semi-axes 2:2:1, short axis normal to the film.
a, c = 2.0, 1.0
L_normal = a * a * c / 2 * quad(
    lambda s: 1 / ((s + c * c) ** 1.5 * (s + a * a)), 0, np.inf)[0]
L_plane = a * a * c / 2 * quad(
    lambda s: 1 / ((s + a * a) ** 2 * (s + c * c) ** 0.5), 0, np.inf)[0]
assert abs(L_normal + 2 * L_plane - 1) < 1e-7
series_k = 1 / ((1 - porosity) / k_matrix + porosity / k_pore)
parallel_k = (1 - porosity) * k_matrix + porosity * k_pore
assert abs(k_matrix * garnett(porosity, contrast, 1) - series_k) < 1e-12
assert abs(k_matrix * garnett(porosity, contrast, 0) - parallel_k) < 1e-12
k_normal = k_matrix * garnett(porosity, contrast, L_normal)
k_plane = k_matrix * garnett(porosity, contrast, L_plane)

# Water in the pores: a few pores completely filled, or a shell on every pore wall.
k_water, water = 80.0, 0.01                      # rough bulk value, film fraction


def sphere_factor(ki, kh):
    return (ki - kh) / (ki + 2 * kh)


total = ((porosity - water) * sphere_factor(k_pore, k_matrix)
         + water * sphere_factor(k_water, k_matrix))
k_droplets = k_matrix * (1 + 2 * total) / (1 - total)
core_fraction = 1 - water / porosity
k_coated = film_k(core_fraction, k_water, k_pore)
k_shell = film_k(porosity, k_matrix, k_coated)
shell_nm = pore_nm / 2 * (1 - core_fraction ** (1 / 3))
# Boundary matching for core, shell and host; unknowns: core slope, shell
# slope, shell dipole, outside dipole.
s3 = core_fraction
matching = np.array([[1, -1, -1 / s3, 0],
                     [k_pore, -k_water, 2 * k_water / s3, 0],
                     [0, 1, 1, -1],
                     [0, k_water, -2 * k_water, 2 * k_matrix]])
outside = np.linalg.solve(matching, [0, 0, 1, k_matrix])[3]
assert abs(-outside - sphere_factor(k_coated, k_matrix)) < 1e-10

# Porosity fluctuation in a gap-sized cube with independently placed pores.
pore_count = porosity * gap_nm ** 3 / (np.pi * pore_nm ** 3 / 6)
porosity_sd = porosity / np.sqrt(pore_count)
slope = (film_k(porosity + 1e-4) - film_k(porosity - 1e-4)) / 2e-4
matrix_shift = film_k(km=k_matrix + 0.1) - film_k()

# Field inside a spherical pore; 1 V/nm = 10 MV/cm.
mean_field = 10 * bias_V / gap_nm
pore_ratio = 1 / (1 + (1 - porosity) * contrast / 3)
ratio_from_fields = ((k_spheres / k_matrix - 1)
                     / (contrast * spheres.mean()))
assert abs(pore_ratio - ratio_from_fields) < 0.03
pore_field = mean_field * pore_ratio
pore_voltage = pore_field / 10 * pore_nm

# ---------- printed numbers ----------
print(f"matrix k, pore k (dimensionless): {k_matrix:.1f}, {k_pore:.1f}")
print(f"porosity p: {porosity:.2f};  relative contrast d: {contrast:.4f}")
print(f"common second-order coefficient: {-porosity*(1-porosity)/3:.4f}")
for name in equations:
    print(f"{name}: c3 from roots {extracted[name, 0.3]:.6f}, "
          f"formula {cubic_formula[name](0.3):.6f}")
for name in equations:
    print(f"{name}: k full {k_full[name]:.4f}, cubic series {k_cubic[name]:.4f}")
for name in ("Bruggeman", "Looyenga"):
    print(f"{name} minus Maxwell Garnett, k: "
          f"{k_full[name] - k_full['Maxwell Garnett']:.4f} full, "
          f"{k_cubic[name] - k_cubic['Maxwell Garnett']:.4f} cubic")
    print(f"  full/cubic split ratio: {split_ratio(name, contrast):.3f} here, "
          f"{split_ratio(name, -0.1):.3f} at d = -0.1")
for n in (35, 105):
    print(f"sphere lattice, {n} voxels per edge: c3 {sphere_c3[n][0]:.5f}, "
          f"Maxwell Garnett {sphere_c3[n][1]:.5f}")
print(f"phase-symmetric structure, p = 0.5: c2 {sym_c2:.6f}, c3 {sym_c3:.6f}")
print(f"voxel porosity: spheres {spheres.mean():.4f}, "
      f"network {network.mean():.4f}")
print(f"full-field k: spheres {k_spheres:.4f}, network {k_network:.4f}")
print(f"k minus Maxwell Garnett at same porosity: spheres {shift_spheres:.4f}, "
      f"network {shift_network:.4f}")
print(f"flattened pores 2:2:1, depolarization factors: normal {L_normal:.4f}, "
      f"in-plane {L_plane:.4f}")
print(f"flattened pores, k: normal {k_normal:.4f}, in-plane {k_plane:.4f}")
print(f"water k (rough): {k_water:.0f};  water fraction of film: {water:.2f}")
print(f"k with water: filled pores {k_droplets:.3f}, wall shells {k_shell:.3f}")
print(f"k of a water-coated pore: {k_coated:.3f};  shell: {shell_nm:.4f} nm")
print(f"pore diameter: {pore_nm:.1f} nm;  gap: {gap_nm:.1f} nm;  "
      f"bias: {bias_V:.1f} V")
print(f"pores in a gap-sized cube: {pore_count:.0f};  "
      f"porosity standard deviation: {porosity_sd:.4f}")
print(f"dk/dp: {slope:.3f};  k standard deviation: {abs(slope)*porosity_sd:.4f}")
print(f"change of film k for matrix k + 0.1: {matrix_shift:.4f}")
print(f"mean field: {mean_field:.3f} MV/cm;  pore field: {pore_field:.3f} MV/cm")
print(f"pore-to-mean field ratio: {pore_ratio:.4f};  "
      f"voltage across pore: {pore_voltage:.3f} V")
print("all good")
```

It prints:

```
matrix k, pore k (dimensionless): 2.9, 1.0
porosity p: 0.30;  relative contrast d: -0.6552
common second-order coefficient: -0.0700
Maxwell Garnett: c3 from roots 0.016333, formula 0.016333
Bruggeman: c3 from roots 0.030333, formula 0.030333
Looyenga: c3 from roots 0.036556, formula 0.036556
inverted Garnett: c3 from roots 0.063000, formula 0.063000
Maxwell Garnett: k full 2.2271, cubic series 2.2295
Bruggeman: k full 2.2031, cubic series 2.2181
Looyenga: k full 2.1880, cubic series 2.2130
inverted Garnett: k full 2.1176, cubic series 2.1915
Bruggeman minus Maxwell Garnett, k: -0.0240 full, -0.0114 cubic
  full/cubic split ratio: 2.101 here, 1.097 at d = -0.1
Looyenga minus Maxwell Garnett, k: -0.0391 full, -0.0165 cubic
  full/cubic split ratio: 2.371 here, 1.106 at d = -0.1
sphere lattice, 35 voxels per edge: c3 0.01833, Maxwell Garnett 0.01634
sphere lattice, 105 voxels per edge: c3 0.01771, Maxwell Garnett 0.01634
phase-symmetric structure, p = 0.5: c2 -0.083333, c3 0.041667
voxel porosity: spheres 0.3003, network 0.3004
full-field k: spheres 2.2234, network 2.2044
k minus Maxwell Garnett at same porosity: spheres -0.0030, network -0.0220
flattened pores 2:2:1, depolarization factors: normal 0.5272, in-plane 0.2364
flattened pores, k: normal 2.1482, in-plane 2.2607
water k (rough): 80;  water fraction of film: 0.01
k with water: filled pores 2.315, wall shells 2.866
k of a water-coated pore: 2.786;  shell: 0.0112 nm
pore diameter: 2.0 nm;  gap: 20.0 nm;  bias: 1.0 V
pores in a gap-sized cube: 573;  porosity standard deviation: 0.0125
dk/dp: -2.069;  k standard deviation: 0.0259
change of film k for matrix k + 0.1: 0.0623
mean field: 0.500 MV/cm;  pore field: 0.590 MV/cm
pore-to-mean field ratio: 1.1805;  voltage across pore: 0.118 V
all good
```
